\section*{The phonon radiation limit as a bound on elastic interface conductance}

\section*{The problem}

Two semi-infinite crystals meet at a junction near the plane $z=0$. The softer crystal, labelled $s$, fills $z<0$; the stiffer one, labelled $h$, fills $z>0$. Here ``softer'' means having the lower maximum phonon frequency. All forces are harmonic, in the crystals and in the junction, which may be smooth, rough or disordered. Heat is carried by phonons alone.

Far from the junction, reservoirs send phonons toward it with Bose occupations
\[
n(\omega,T)=\frac{1}{e^{x}-1},\qquad x=\frac{\hbar\omega}{k_BT},
\]
at temperatures $T_s=T+\Delta T$ and $T_h=T$. The conductance per area is $G=\lim_{\Delta T\to0}Q/(\mathcal A\,\Delta T)$, where $Q$ is the net heat current from $s$ to $h$ and $\mathcal A$ is the cross-section, taken as large and periodic. The temperatures in this definition are those of the arriving phonons, a choice that matters in part (c).

\section*{(a) Counting the arriving phonons}

\textbf{Question.} Express the heat current arriving from one reservoir as a frequency integral. Which property of the crystal enters?

\textbf{Solution.} A phonon of branch $j$ and wavevector $\mathbf k$ in crystal $s$ approaches the junction if $v_z=\partial\omega_j/\partial k_z>0$. The arriving current is density times velocity times energy:
\begin{equation}
Q_s^{\rm in}=\mathcal A\sum_j\int_{v_z>0}\frac{d^3k}{(2\pi)^3}\,v_z\,\hbar\omega_j\,n(\omega_j,T_s).
\end{equation}
Zero-point energy is omitted because it does not depend on temperature. At fixed transverse wavevector $\mathbf k_\parallel$ we have $v_z\,dk_z=d\omega$, so the velocity cancels the density of states along $z$:
\begin{equation}
Q_s^{\rm in}=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,n(\omega,T_s)\,M_s(\omega),
\qquad
M_s(\omega)=\mathcal A\int\frac{d^2k_\parallel}{(2\pi)^2}\,N_s(\mathbf k_\parallel,\omega).
\end{equation}
Here $N_s$ is the number of modes with frequency $\omega$, transverse wavevector $\mathbf k_\parallel$ and $v_z>0$. Thus $M_s$ is the number of channels leading to the junction at frequency $\omega$. For crystal $h$ the arriving modes have $v_z<0$, and their number is $M_h$.

\section*{(b) What energy conservation allows}

\textbf{Question.} Let $\Theta_{s\to h}(\omega)$ be the sum of the transmission probabilities of all channels arriving from $s$, and $\Theta_{h\to s}(\omega)$ the corresponding sum from $h$. How are they related, and how large can they be?

\textbf{Solution.} A harmonic system with constant coefficients preserves frequency, so each $\omega$ can be treated separately. Let $\mathbf a$ hold the amplitudes of the arriving modes and $\mathbf b$ those of the departing modes, normalized so that $|a_i|^2$ and $|b_i|^2$ are energy fluxes. Different propagating modes of one crystal contribute no cross terms to the total flux. For different $\mathbf k_\parallel$ these terms vanish on summing over the cross-section. For equal $\mathbf k_\parallel$ and different $k_z$ they would vary with $z$, whereas the time-averaged flux at one frequency is the same through every section. Degenerate modes with the same $\mathbf k$ can be chosen so that the Hermitian matrix giving their flux is diagonal, which removes their cross terms too.

Linearity gives $\mathbf b=S\mathbf a$. Since no energy is lost, $\mathbf a^\dagger S^\dagger S\,\mathbf a=\mathbf a^\dagger\mathbf a$ for every complex $\mathbf a$, hence $S^\dagger S=1$. The matrix is square: at fixed $\mathbf k_\parallel$ each band is a continuous periodic function of $k_z$, which crosses a given frequency upward as often as downward. Each crystal therefore has equally many arriving and departing modes. For a square matrix $S^\dagger S=1$ implies $SS^\dagger=1$.

Write
\[
S=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix},
\]
where $r$ and $t$ describe reflection and transmission of waves from $s$, and $r'$ and $t'$ those of waves from $h$. The $ss$ blocks of the two identities are
\begin{equation}
r^\dagger r+t^\dagger t=1,\qquad rr^\dagger+t't'^\dagger=1 .
\end{equation}
Both unit matrices have dimension $M_s$. Taking traces and using $\operatorname{Tr}r^\dagger r=\operatorname{Tr}rr^\dagger$ gives
\begin{equation}
\Theta_{s\to h}=M_s-\operatorname{Tr}r^\dagger r=\Theta_{h\to s}\equiv\Theta .
\end{equation}
The reflected part is not negative, so $\Theta\le M_s$. The $hh$ block of $SS^\dagger=1$ reads $tt^\dagger+r'r'^\dagger=1$, with trace $M_h$, so $\Theta\le M_h$ as well. Together,
\begin{equation}
0\le\Theta(\omega)\le\min[M_s(\omega),M_h(\omega)] .
\label{channelbound}
\end{equation}
A junction can redistribute energy among channels, but it cannot send more independent waves into a crystal than that crystal has channels to carry them.

\section*{(c) The bound on the conductance}

\textbf{Question.} Derive an upper bound on $G$ that needs only bulk properties of the softer solid. Can it be reached, and when does it fail to apply?

\textbf{Solution.} Thermal waves in different arriving channels are uncorrelated, so their transmitted energies add. With the common $\Theta$ of part (b),
\begin{equation}
Q=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\Theta(\omega)\,[n(\omega,T_s)-n(\omega,T_h)] .
\end{equation}
To first order in $\Delta T$ the bracket is $(\partial n/\partial T)\Delta T$. Since $\partial x/\partial T=-x/T$,
\begin{equation}
w(\omega,T)\equiv\hbar\omega\frac{\partial n}{\partial T}
=k_B\frac{x^2e^x}{(e^x-1)^2}
=k_B\left[\frac{x/2}{\sinh(x/2)}\right]^2>0 .
\end{equation}
Therefore
\begin{equation}
G=\frac1{\mathcal A}\int_0^\infty\frac{d\omega}{2\pi}\,w\,\Theta .
\end{equation}
Because $w$ is positive, inequality (\ref{channelbound}) can be used under the integral:
\begin{equation}
G\le G_{\min}\le G_s,\qquad
G_{\min}=\frac1{\mathcal A}\int_0^\infty\frac{d\omega}{2\pi}\,w\min(M_s,M_h),
\end{equation}
where, on undoing the change of variable in part (a),
\begin{equation}
G_s=\frac1{\mathcal A}\int_0^\infty\frac{d\omega}{2\pi}\,w\,M_s
=\sum_j\int_{v_z>0}\frac{d^3k}{(2\pi)^3}\,v_z\,w(\omega_j,T).
\label{radiation}
\end{equation}
This $G_s$ is the phonon radiation limit: the conductance obtained by assigning unit transmission to every phonon arriving from the softer solid.

That assignment need not describe a possible junction. Reaching $G_s$ requires $\Theta=M_s$ throughout the soft spectrum, which is impossible wherever $M_h<M_s$. The limit is reached when both solids are identical and the junction is perfect, for then nothing is reflected. The same argument with $M_h$ gives a second ceiling $G_h$, and $G_{\min}$ lies at or below both.

Two conditions limit the result. First, suppose the temperature drop is taken between local temperatures just beside the junction. In a perfect crystal, right-moving phonons have temperature $T+\Delta T$ and left-moving ones $T$ on both sides of any plane. The local energy density is then continuous and the local drop is zero, while the current is finite. The conductance so defined is infinite, and $G_s$ does not bound it. Second, anharmonic forces exchange energy between frequencies, and the balance of part (b) at each $\omega$ no longer holds. The proof is silent about that case.

\section*{(d) Limits, and which ceiling is lower}

\textbf{Question.} Evaluate $G_s$ for three isotropic branches of equal speed $c$, with one atom per volume $a^3$. Does the softer solid always give the lower of the two ceilings?

\textbf{Solution.} In the Debye model $\omega=ck$ for $k<k_D$, with $k_D^3=6\pi^2/a^3$. With $v_z=c\mu$, where $\mu$ is the cosine of the angle to the $z$ axis,
\begin{equation}
G_D=3\,\frac{2\pi}{(2\pi)^3}\int_0^{k_D}k^2dk\int_0^1d\mu\,c\mu\,w
=\frac{3c}{8\pi^2}\int_0^{k_D}k^2\,w\,dk .
\end{equation}
Substituting $k=k_BTx/(\hbar c)$ and $x_D=\hbar ck_D/(k_BT)$,
\begin{equation}
G_D=\frac{3k_B^4T^3}{8\pi^2\hbar^3c^2}\int_0^{x_D}\frac{x^4e^x}{(e^x-1)^2}\,dx .
\end{equation}
At low temperature $x_D\to\infty$. Integration by parts turns the integral into $4\int_0^\infty x^3/(e^x-1)\,dx=4\pi^4/15$, so
\begin{equation}
G_D\to\frac{\pi^2k_B^4T^3}{10\,\hbar^3c^2}.
\label{lowT}
\end{equation}
At high temperature $w\to k_B$ and $\int_0^{k_D}k^2dk=2\pi^2/a^3$, so
\begin{equation}
G_D\to\frac{3k_Bc}{4a^3}.
\label{highT}
\end{equation}

By (\ref{lowT}), the low-temperature ceilings have the ratio $G_h/G_s=(c_s/c_h)^2$. If $c_h>c_s$, the stiffer solid gives the lower one. For a smooth interface this is total reflection: a phonon from $s$ must satisfy $\sin\theta<c_s/c_h$ to propagate in $h$, and the share of the arriving flux inside this cone is $\int_0^{\theta_c}2\sin\theta\cos\theta\,d\theta=\sin^2\theta_c=(c_s/c_h)^2$. The channel count shows that roughness cannot lift this ceiling.

At high temperature (\ref{highT}) gives $G_h/G_s=c_h/c_s$ for equal $a$, and the order is reversed. The softer solid therefore does not give the lower ceiling at every temperature.

\section*{(e) A junction that can be solved}

\textbf{Question.} Both solids are simple cubic lattices of spacing $a$, with nearest-neighbour springs $K_s,K_h$, masses $m_s,m_h$ and three equal, independent polarizations. Springs $K_i$ join the facing surface atoms. Find the transmission of one channel and the interface spring that maximizes it.

\textbf{Solution.} A smooth junction conserves $\mathbf k_\parallel$. With $\Sigma=2-\cos k_xa-\cos k_ya$ and layer index $n$, the bulk equation is
\begin{equation}
m\omega^2u_n=K(2u_n-u_{n+1}-u_{n-1})+2K\Sigma\,u_n .
\end{equation}
For $u_n=e^{iqn}$ this gives
\begin{equation}
m\omega^2=2K(\Sigma+1-\cos q).
\label{dispersion}
\end{equation}
A channel is open if $q$ is real; $0<q<\pi$ is the wave moving toward $+z$. Let
\[
u_n=e^{iq_sn}+\rho e^{-iq_sn}\ (n\le0),\qquad u_n=\tau e^{iq_h(n-1)}\ (n\ge1).
\]
In each surface layer the junction spring must supply the force that the missing bulk neighbour would have supplied. With $A=K_s(e^{iq_s}-1)$ and $B=K_h(1-e^{-iq_h})$, the two conditions are
\begin{equation}
A+\rho A^*=K_i(\tau-1-\rho),\qquad B\tau=K_i(\tau-1-\rho).
\end{equation}
They give $\rho=(B\tau-A)/A^*$. Inserting this in the second condition and multiplying by $A^*/K_i$,
\begin{equation}
\tau=\frac{A^*-A}{A^*-B-A^*B/K_i},\qquad A^*-A=-2iK_s\sin q_s .
\end{equation}
The mean power passed by a bulk spring in a wave of amplitude $u$ is $\tfrac12\omega K\sin q\,|u|^2$, so
\begin{equation}
\mathcal T=|\tau|^2\frac{K_h\sin q_h}{K_s\sin q_s}
=\frac{4K_s\sin q_s\,K_h\sin q_h}{|A^*-B-A^*B/K_i|^2}.
\end{equation}
To expose the role of $K_i$, factor $A^*B$ out of the denominator and use
\[
\frac1{A^*}=-\frac1{2K_s}+iC_s,\quad
\frac1B=\frac1{2K_h}-iC_h,\quad
C=\frac{\cot(q/2)}{2K}.
\]
Since $K\sin q=C|A|^2$ in $s$ and $C|B|^2$ in $h$,
\begin{equation}
\mathcal T=\frac{4C_sC_h}{(C_s+C_h)^2+\delta^2},\qquad
\delta=\frac12\left(\frac1{K_s}+\frac1{K_h}\right)-\frac1{K_i}.
\label{transmission}
\end{equation}
Thus $\mathcal T\le1$, because $4C_sC_h\le(C_s+C_h)^2$. Every open channel has its largest transmission at $\delta=0$, where $K_i$ is the harmonic mean of $K_s$ and $K_h$. At long wavelength and normal incidence $C\to1/(\omega Z)$ with $Z=\sqrt{Km}$. Then $\delta$ is negligible and $\mathcal T\to4Z_sZ_h/(Z_s+Z_h)^2$, the acoustic impedance result.

\section*{(f) How close is the ceiling?}

\textbf{Question.} Take $a=0.30$ nm, $m_s=200$ u, $K_s=10$ N/m, $m_h=100$ u, $K_h=40$ N/m and $K_i=20$ N/m. These are round model parameters. Compare the ceilings with the conductance, and decide what limits it.

\textbf{Solution.} The sound speeds $c=a\sqrt{K/m}$ are 1646 and 4656 m/s; the top frequencies $\sqrt{12K/m}$ are 19.0 and 53.8 rad/ps. At 2 rad/ps the long-wavelength count gives
\[
\frac{M_s}{\mathcal A}\simeq\frac{3\omega^2}{4\pi c_s^2}
=\frac{3}{4\pi}\left(\frac{2\times10^{12}}{1646}\right)^2{\rm m}^{-2}
\simeq0.35\ {\rm nm}^{-2},
\]
in agreement with the lattice count of 0.355. The stiff solid has 0.044 channels per nm$^2$, and the smooth junction transmits 0.042. Its conductance here is limited mainly by the scarcity of stiff channels, not by reflection within shared ones.

Integration over frequency gives, in MW\,m$^{-2}$\,K$^{-1}$:
\begin{center}
\begin{tabular}{rrrrr}
$T$ (K) & $G_s$ & $G_h$ & $G_{\min}$ & smooth $G$\\
10 & 12.7 & 1.43 & 1.43 & 1.22\\
50 & 266 & 184 & 37 & 8.5\\
300 & 354 & 943 & 53 & 9.7
\end{tabular}
\end{center}
The two ceilings cross at 62 K. At 2 K their ratio $G_h/G_s$ is 0.125, as $(c_s/c_h)^2$ requires; in the classical limit it is $2.83=c_h/c_s$. At 300 K the smooth junction reaches $9.7/354\simeq0.03$ of the radiation limit, which is therefore a poor estimate of $G$ here, though a valid bound.

The smaller channel number alone lowers the ceiling at 300 K from 354 to 53 MW\,m$^{-2}$\,K$^{-1}$. Conservation of $\mathbf k_\parallel$ explains most of the remaining gap between 53 and 9.7. By (\ref{dispersion}), a soft channel is open for $W-2<\Sigma<W$, with $W=m_s\omega^2/(2K_s)$. Since $K_h/m_h=8K_s/m_s$, a stiff channel requires $\Sigma<W/8$. Both conditions can hold only if $W-2<W/8$, or $W<16/7$, which means
\[
\omega<\frac{c_s}{a}\sqrt{\frac{32}{7}}\simeq11.7\ {\rm rad/ps}.
\]
At 18.5 rad/ps both solids have channels, 1.75 and 4.17 per nm$^2$, but none share a $\mathbf k_\parallel$, and the smooth junction transmits nothing. Full transmission of all shared channels would give 12.0 MW\,m$^{-2}$\,K$^{-1}$ at 300 K, far below $G_{\min}$.

The interface spring cannot remove this restriction. At 300 K, springs of 5, 10, 20, 40 and 80 N/m give 4.3, 8.7, 9.7, 8.7 and 8.0 MW\,m$^{-2}$\,K$^{-1}$. The optimum from (\ref{transmission}) is 16 N/m. The values at 10 and 40 N/m agree because $1/10$ and $1/40$ lie equally far from $1/16$, so $\delta^2$ is the same.

Roughness does remove it. The equations of motion were solved for an $8\times8$ periodic cell with one disordered junction layer: random masses of 100--200 u, springs of 20 N/m within the layer, and random springs of 5--40 N/m to either side. At 300 K this one sample gives 34 MW\,m$^{-2}$\,K$^{-1}$, against 12 for the smooth junction in the same cell. The cell's own ceilings are $G_{\min}=57$ and $G_s=355$. Mixing of $\mathbf k_\parallel$ is essential to this increase. A junction that conserves $\mathbf k_\parallel$, whatever its masses and springs, can at most transmit all shared channels fully, which gives only 12.5 MW\,m$^{-2}$\,K$^{-1}$ in this cell. Changed masses and springs without mixing could not produce 34. At all 120 frequencies tested, transmitted and reflected energy added up to the arriving energy, and $\Theta$ respected (\ref{channelbound}).

Finally, the dispersion matters for the ceiling itself. Equation (\ref{highT}) gives
\[
\frac{3(1.381\times10^{-23})(1646)}{4(0.30\times10^{-9})^3}
\simeq6.31\times10^8\ {\rm W\,m^{-2}\,K^{-1}} .
\]
At 300 K the Debye ceiling is 622 MW\,m$^{-2}$\,K$^{-1}$, which is 1.76 times the lattice value. Both models have three modes per $a^3$, and at this temperature $w$ lies within 3\% of $k_B$ for all of them. By (\ref{radiation}), the difference therefore comes almost entirely from the mean of $|v_z|$: the lattice bands flatten toward their edges, while the Debye model keeps the full sound speed up to its cutoff.

\section*{Calculated quantities}
\begin{verbatim}
Lattice spacing: 0.30 nm
Soft mass: 200 u; spring: 10 N/m
Soft sound speed: 1646 m/s; top frequency: 19.01 rad/ps
Stiff mass: 100 u; spring: 40 N/m
Stiff sound speed: 4656 m/s; top frequency: 53.76 rad/ps
Interface spring: 20 N/m
Channels and smooth-interface transmission, per nm^2:
  omega 2.0 rad/ps: soft 0.355, stiff 0.044, transmitted 0.042
  omega 10.0 rad/ps: soft 11.891, stiff 1.131, transmitted 0.913
  omega 18.5 rad/ps: soft 1.752, stiff 4.165, transmitted 0.000
Conductances in MW m^-2 K^-1:
  T = 10 K: soft limit 12.67, stiff limit 1.43
    smaller-channel bound 1.43, with k_parallel kept 1.34
    smooth interface 1.22, fraction of soft limit 0.097
  T = 50 K: soft limit 265.89, stiff limit 183.85
    smaller-channel bound 36.95, with k_parallel kept 10.40
    smooth interface 8.51, fraction of soft limit 0.032
  T = 300 K: soft limit 354.23, stiff limit 943.25
    smaller-channel bound 52.96, with k_parallel kept 11.99
    smooth interface 9.72, fraction of soft limit 0.027
Soft and stiff limits cross at: 62.2 K
Stiff/soft limit ratio at 2 K: 0.1246; (c_soft/c_stiff)^2: 0.1250
Stiff/soft limit ratio, classical: 2.828
Soft limit at 2 K: lattice 0.0906, Debye T^3 law 0.0903 MW m^-2 K^-1
Debye soft limit at 300 K: 622.1 MW m^-2 K^-1
Debye soft limit, classical: 631.3 MW m^-2 K^-1
Debye/lattice soft limit at 300 K: 1.756
Smooth interface at 300 K for other interface springs:
  spring 5 N/m: 4.34 MW m^-2 K^-1
  spring 10 N/m: 8.68 MW m^-2 K^-1
  spring 20 N/m: 9.72 MW m^-2 K^-1
  spring 40 N/m: 8.68 MW m^-2 K^-1
  spring 80 N/m: 8.01 MW m^-2 K^-1
Periodic 8 x 8 cell at 300 K, in MW m^-2 K^-1:
  smooth 11.94, rough 33.77
  smaller-channel bound 57.39, soft limit 355.29
\end{verbatim}
